# Surface Green function and end state of a semi-infinite dimerized chain: a numerical check

```python
"""
Surface Green function of a semi-infinite dimerized chain.
Result under test: g(E) = [E^2 + w^2 - v^2 - R(E)] / (2 E w^2),
R^2 = [E^2-(w+v)^2][E^2-(w-v)^2], R -> E^2 at large E (upper half plane).
For v < w it has a pole at E = 0 of weight Z = 1-(v/w)^2; otherwise none.
v: hopping inside a cell; w: hopping between cells; the end site is A of
a complete first cell. Site energies are zero. Energies are in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def surface_green(energy, v, w):
    """Closed form, with the root continued from the upper half plane."""
    e = complex(energy)
    outer, inner = v + w, abs(w - v)
    root = (np.sqrt(e - outer) * np.sqrt(e + outer)
            * np.sqrt(e - inner) * np.sqrt(e + inner))
    return (e**2 + w**2 - v**2 - root) / (2 * e * w**2)


def band_ldos(energy, v, w):
    """End-site density of states inside the bands, per eV and spin."""
    product = ((w + v)**2 - energy**2) * (energy**2 - (w - v)**2)
    return np.sqrt(max(product, 0.0)) / (2 * np.pi * abs(energy) * w**2)


def alternating_bonds(v, w, sites):
    return np.where(np.arange(sites - 1) % 2 == 0, v, w).astype(float)


def hamiltonian(bonds):
    return np.diag(bonds, 1) + np.diag(bonds, -1)


def finite_end_green(energy, v, w, cells):
    """End element of (E-H)^(-1) by a direct linear solve."""
    sites = 2 * cells
    bonds = alternating_bonds(v, w, sites)
    bands = np.zeros((3, sites), dtype=complex)
    bands[0, 1:] = -bonds
    bands[1] = energy
    bands[2, :-1] = -bonds
    source = np.zeros(sites, dtype=complex)
    source[0] = 1.0
    return solve_banded((1, 1), bands, source)[0]


def zero_mode(bonds):
    """State nearest zero energy, from diagonalization."""
    values, vectors = np.linalg.eigh(hamiltonian(bonds))
    index = np.argmin(abs(values))
    return values[index], vectors[:, index]


# Example inputs: rough values in the regime of trans-polyacetylene
v, w = 2.15, 2.85
cell_nm = 0.246
temperature = 300.0
ratio = v / w
half_gap = w - v
Z = 1 - ratio**2

# Symbolic elimination of the first B site and the factored discriminant
Es, vs, ws, gs = sp.symbols("E v w g")
recursion = gs - 1 / (Es - vs**2 / (Es - ws**2 * gs))
numerator = sp.fraction(sp.together(recursion))[0]
discriminant = sp.discriminant(sp.expand(numerator), gs)
factored = (Es**2 - (ws + vs)**2) * (Es**2 - (ws - vs)**2)
assert sp.expand(discriminant - factored) == 0

# Closed form against direct inversion, in gap, bands and outside
green_error = 0.0
for a, b in [(v, w), (w, v), (2.5, 2.5), (1.0, 2.0)]:
    for x in [-3.0, 0.0, 0.3, 1.5, 4.0, 6.0]:
        z = x + 0.05j
        difference = abs(surface_green(z, a, b)
                         - finite_end_green(z, a, b, 2000))
        green_error = max(green_error, difference)
assert green_error < 1e-8

# Pole weight: eigenvectors in the gap against the formula and its limit
weights = {}
for a, b in [(v, w), (1.0, 2.0), (w, v), (2.0, 1.0)]:
    values, vectors = np.linalg.eigh(
        hamiltonian(alternating_bonds(a, b, 400)))
    in_gap = abs(values) < abs(b - a) / 2
    counted = np.sum(vectors[0, in_gap]**2)
    expected = max(0.0, 1 - (a / b)**2)
    assert abs(counted - expected) < 1e-9
    tiny = 1e-5j
    assert abs(tiny * surface_green(tiny, a, b) - counted) < 1e-7
    weights[(a, b)] = counted

# Behaviour at zero energy when no pole is present
small = 1e-3
no_pole = finite_end_green(small, w, v, 300).real
assert abs(no_pole / (-small / (w**2 - v**2)) - 1) < 1e-3
critical = finite_end_green(0.002j, 2.5, 2.5, 20000)
assert abs(critical + 1j / 2.5) < 1e-3

# Density of states and its sum rule
for x in [1.5, 3.0, 4.0]:
    direct = -finite_end_green(x + 0.002j, v, w, 20000).imag / np.pi
    assert abs(direct / band_ldos(x, v, w) - 1) < 2e-3
band_weights = []
for a, b in [(v, w), (w, v)]:
    integral = 2 * quad(band_ldos, abs(b - a), a + b, args=(a, b),
                        epsabs=1e-10, limit=200)[0]
    assert abs(integral - min(1.0, (a / b)**2)) < 1e-7
    band_weights.append(integral)

# End state on a chain with one extra A site: a single exact zero mode
energy0, mode = zero_mode(alternating_bonds(v, w, 241))
assert abs(energy0) < 1e-11
assert np.max(abs(mode[1::2])) < 1e-10
a_sites = mode[0::2]
assert np.allclose(a_sites[1:12] / a_sites[:11], -ratio, atol=1e-8)
assert abs(mode[0]**2 - Z) < 1e-10
decay_nm = cell_nm / np.log(w / v)
slope = np.polyfit(cell_nm * np.arange(12), np.log(abs(a_sites[:12])), 1)[0]
assert abs(-1 / slope / decay_nm - 1) < 1e-7

# Splitting of the two end states of a finite wire
splittings = {}
for cells, tolerance in [(16, 0.02), (40, 1e-4)]:
    values = np.linalg.eigvalsh(
        hamiltonian(alternating_bonds(v, w, 2 * cells)))
    splitting = values[cells] - values[cells - 1]
    estimate = 2 * w * Z * ratio**cells
    assert abs(splitting / estimate - 1) < tolerance
    splittings[cells] = (splitting, estimate)
thermal = const.k * temperature / const.e


# Neglected second-neighbour hopping: level measured from true midgap
def second_neighbour_shift(t2):
    h = hamiltonian(alternating_bonds(v, w, 200))
    h += t2 * (np.eye(200, k=2) + np.eye(200, k=-2))
    k = np.linspace(-np.pi, np.pi, 4001)
    size = abs(v + w * np.exp(1j * k))
    common = 2 * t2 * np.cos(k)
    midgap = (np.max(common - size) + np.min(common + size)) / 2
    levels = np.linalg.eigvalsh(h)
    inside = levels[abs(levels - midgap) < 0.6 * half_gap]
    assert len(inside) == 2
    return np.mean(inside) - midgap


assert abs(second_neighbour_shift(0.01) - 0.02 * (1 - ratio)) < 2e-5
t2 = 0.1
t2_shift = second_neighbour_shift(t2)

# Neglected end-group energy: shifted pole against diagonalization
end_energy = 0.5
shifted_pole = brentq(
    lambda x: 1 - end_energy * surface_green(x, v, w).real, 1e-6, half_gap)
h_end = hamiltonian(alternating_bonds(v, w, 200))
h_end[0, 0] = end_energy
levels = np.linalg.eigvalsh(h_end)
direct_pole = np.max(levels[abs(levels) < 0.95 * half_gap])
assert abs(shifted_pole - direct_pole) < 1e-8
h_end[0, 0] = 0.01
levels = np.linalg.eigvalsh(h_end)
weak_pole = np.max(levels[abs(levels) < 0.5 * half_gap])
assert abs(weak_pole / (0.01 * Z) - 1) < 1e-3

# Neglected contact: energy-independent self-energy -i Gamma/2 on the end
gamma = 0.1
h_contact = hamiltonian(alternating_bonds(v, w, 160)).astype(complex)
h_contact[0, 0] = -0.5j * gamma
levels = np.linalg.eigvals(h_contact)
width = -2 * np.min(levels[abs(levels.real) < 0.3 * half_gap].imag)
assert abs(width / (gamma * Z) - 1) < 0.01

# Neglected repulsion: first-order splitting of a singly filled end state
repulsion = 3.0
participation = np.sum(mode**4)
assert abs(participation - Z / (1 + ratio**2)) < 1e-10
spin_splitting = repulsion * participation

# Neglected relaxation: a prescribed domain wall moved into the chain
bond_index = np.arange(1, 301)
wall_center, wall_width = 15.0, 7.0
wall_bonds = ((v + w) / 2 + (-1.0)**bond_index * (w - v) / 2
              * np.tanh((bond_index - wall_center) / wall_width))
wall_energy, wall_mode = zero_mode(wall_bonds)
products = np.cumprod(np.r_[1.0, -wall_bonds[0::2] / wall_bonds[1::2]])
wall_weight = 1 / np.sum(products**2)
assert abs(wall_energy) < 1e-11
assert abs(wall_mode[0]**2 - wall_weight) < 1e-9
assert wall_weight < Z / 10

# Worked numbers
sample = 0.35
sample_g = surface_green(sample, v, w).real
sample_root = sample**2 + w**2 - v**2 - 2 * sample * w**2 * sample_g
eta = 0.01
peak = -finite_end_green(1j * eta, v, w, 2000).imag / np.pi
other_peak = -finite_end_green(1j * eta, w, v, 2000).imag / np.pi
hartree = const.physical_constants["Hartree energy in eV"][0]

print(f"hopping inside cell v = {v:.2f} eV")
print(f"hopping between cells w = {w:.2f} eV")
print(f"ratio v/w = {ratio:.5f}")
print(f"cell length = {cell_nm:.3f} nm")
print(f"inner band edge = {half_gap:.3f} eV = {half_gap/hartree:.5f} hartree")
print(f"outer band edge = {v+w:.3f} eV")
print(f"full gap = {2*half_gap:.3f} eV")
print(f"largest Green-function error = {green_error:.1e} 1/eV")
print(f"sample energy in gap = {sample:.2f} eV")
print(f"R at sample energy = {sample_root:.5f} eV^2")
print(f"g at sample energy = {sample_g:.5f} 1/eV")
print(f"pole weight, formula = {Z:.6f}")
print(f"pole weight, diagonalized = {weights[(v, w)]:.6f}")
print(f"pole weight, v and w exchanged = {abs(weights[(w, v)]):.6f}")
print(f"band weight, integrated = {band_weights[0]:.6f}")
print(f"band weight, v and w exchanged = {band_weights[1]:.6f}")
print(f"band density of states at 1.5 eV = {band_ldos(1.5, v, w):.5f} 1/eV")
print(f"broadening eta = {eta:.3f} eV")
print(f"broadened density at E=0 = {peak:.4f} 1/eV")
print(f"same, v and w exchanged = {other_peak:.6f} 1/eV")
print(f"amplitude decay length = {decay_nm:.4f} nm = {10*decay_nm:.3f} angstrom")
for cells, (splitting, estimate) in splittings.items():
    print(f"wire of {cells} cells: length = {cells*cell_nm:.3f} nm")
    print(f"  splitting, diagonalized = {splitting:.4e} eV")
    print(f"  splitting, formula = {estimate:.4e} eV")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy = {thermal:.5f} eV")
print(f"second-neighbour hopping = {t2:.2f} eV")
print(f"  shift from midgap, diagonalized = {t2_shift:.5f} eV")
print(f"  shift from midgap, first order = {2*t2*(1-ratio):.5f} eV")
print(f"end-group energy = {end_energy:.2f} eV")
print(f"  shifted pole = {shifted_pole:.5f} eV")
print(f"  first-order shift = {end_energy*Z:.5f} eV")
print(f"contact strength Gamma = {gamma:.2f} eV")
print(f"  level width, diagonalized = {width:.5f} eV")
print(f"  level width, Z Gamma = {gamma*Z:.5f} eV")
print(f"on-site repulsion U = {repulsion:.1f} eV")
print(f"  sum of fourth powers of amplitude = {participation:.5f}")
print(f"  first-order spin splitting = {spin_splitting:.4f} eV")
print(f"domain-wall center = bond {wall_center:.0f}")
print(f"domain-wall width parameter = {wall_width:.0f} bonds")
print(f"  end-site weight with wall = {wall_mode[0]**2:.5f}")
print("done: every assertion held")
```

Printed output:

```
hopping inside cell v = 2.15 eV
hopping between cells w = 2.85 eV
ratio v/w = 0.75439
cell length = 0.246 nm
inner band edge = 0.700 eV = 0.02572 hartree
outer band edge = 5.000 eV
full gap = 1.400 eV
largest Green-function error = 1.8e-15 1/eV
sample energy in gap = 0.35 eV
R at sample energy = -3.02365 eV^2
g at sample energy = 1.16891 1/eV
pole weight, formula = 0.430902
pole weight, diagonalized = 0.430902
pole weight, v and w exchanged = 0.000000
band weight, integrated = 0.569098
band weight, v and w exchanged = 1.000000
band density of states at 1.5 eV = 0.08266 1/eV
broadening eta = 0.010 eV
broadened density at E=0 = 13.7165 1/eV
same, v and w exchanged = 0.000909 1/eV
amplitude decay length = 0.8728 nm = 8.728 angstrom
wire of 16 cells: length = 3.936 nm
  splitting, diagonalized = 2.7045e-02 eV
  splitting, formula = 2.7024e-02 eV
wire of 40 cells: length = 9.840 nm
  splitting, diagonalized = 3.1189e-05 eV
  splitting, formula = 3.1189e-05 eV
temperature = 300 K
thermal energy = 0.02585 eV
second-neighbour hopping = 0.10 eV
  shift from midgap, diagonalized = 0.04912 eV
  shift from midgap, first order = 0.04912 eV
end-group energy = 0.50 eV
  shifted pole = 0.21169 eV
  first-order shift = 0.21545 eV
contact strength Gamma = 0.10 eV
  level width, diagonalized = 0.04310 eV
  level width, Z Gamma = 0.04309 eV
on-site repulsion U = 3.0 eV
  sum of fourth powers of amplitude = 0.27462
  first-order spin splitting = 0.8239 eV
domain-wall center = bond 15
domain-wall width parameter = 7 bonds
  end-site weight with wall = 0.00925
done: every assertion held
```
